# WKB leakage through SiO2 and HfO2 films of equal capacitance: a numerical check

```python
"""Direct tunnelling through SiO2 and HfO2 films of equal capacitance.

Result under test, in atomic units:
    S0 = 2 d sqrt(2 m phi)
    G  = (1 + S0) exp(-S0) / (8 pi^2 d^2)
    J  = m/(2 pi^2) integral_0^infinity min(w,V) exp[-S(phi+w,V)] dw
d: thickness; m: oxide mass; phi: barrier above emitter Fermi level;
V: oxide voltage as an electron energy drop; S: WKB exponent;
G: zero-bias conductance per area; J: current density.
The independent road sums over energy and in-plane momentum, and also
solves the effective-mass wave equation through a sliced barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
AREA = BOHR**2
CONDUCTANCE_UNIT = const.e**2 / const.hbar / AREA
CURRENT_UNIT = CONDUCTANCE_UNIT * HARTREE
ELECTRODE_DEPTH = 5.0 / HARTREE

# Each film: mass, barrier, thickness, relative permittivity.
thickness_si = 10.0 / BOHR
thickness_hf = 51.0 / BOHR
eps_si = 3.9
eps_hf = eps_si * thickness_hf / thickness_si
films = {
    "SiO2": (0.42, 3.1 / HARTREE, thickness_si, eps_si),
    "HfO2": (0.17, 1.4 / HARTREE, thickness_hf, eps_hf),
}


def exponent(mass, height, thickness, bias):
    """Closed WKB exponent for a barrier that stays positive."""
    if bias == 0:
        return 2 * thickness * np.sqrt(2 * mass * height)
    difference = height**1.5 - (height - bias)**1.5
    return 4 * thickness * np.sqrt(2 * mass) * difference / (3 * bias)


def conductance(mass, barrier, thickness):
    s0 = exponent(mass, barrier, thickness, 0)
    return (1 + s0) * np.exp(-s0) / (8 * np.pi**2 * thickness**2)


def current(mass, barrier, thickness, bias):
    def integrand(w):
        s = exponent(mass, barrier + w, thickness, bias)
        return min(w, bias) * np.exp(-s)
    low = quad(integrand, 0, bias, epsabs=0, epsrel=1e-9, limit=200)[0]
    high = quad(integrand, bias, bias + 1.5, epsabs=0,
                epsrel=1e-9, limit=200)[0]
    return mass * (low + high) / (2 * np.pi**2)


def transmissions(mass, barrier, thickness, bias, depth, transverse,
                  slices=300):
    """Wave-equation and sliced-WKB transmission.

    depth: total energy below the emitter Fermi level.
    transverse: half the squared in-plane momentum (electrode mass 1).
    """
    k_left = np.sqrt(2 * (ELECTRODE_DEPTH - depth - transverse))
    k_right = np.sqrt(2 * (ELECTRODE_DEPTH - depth + bias - transverse))
    psi = np.ones_like(k_left, dtype=complex)
    flux = 1j * k_right * psi
    step = thickness / slices
    action = np.zeros_like(k_left)
    # Going from collector to emitter follows the growing solution.
    for j in range(slices - 1, -1, -1):
        height = barrier + depth - bias * (j + 0.5) / slices
        kappa = np.sqrt(2 * mass * height + 2 * transverse)
        c, s = np.cosh(kappa * step), np.sinh(kappa * step)
        psi, flux = (psi * c - mass * flux * s / kappa,
                     flux * c - kappa * psi * s / mass)
        action += 2 * kappa * step
    incoming = (psi + flux / (1j * k_left)) / 2
    return k_right / k_left / abs(incoming)**2, np.exp(-action)


def state_sum(mass, barrier, thickness, bias):
    """Current density, or conductance per area when bias is zero."""
    x, wx = np.polynomial.legendre.leggauss(80)
    x, wx = (x + 1) / 2, wx / 2
    if bias == 0:
        depths, wd = np.array([0.0]), np.array([1.0])
    else:
        y, wy = np.polynomial.legendre.leggauss(24)
        depths, wd = bias * (y + 1) / 2, bias * wy / 2
    depth = depths[:, None] + 0 * x[None, :]
    span = ELECTRODE_DEPTH - depth
    transverse = span * x[None, :]**2
    weight = wd[:, None] * wx[None, :] * 2 * span * x[None, :]
    wave, wkb = transmissions(mass, barrier, thickness, bias,
                              depth, transverse)
    factor = 1 / (2 * np.pi**2)
    return factor * np.sum(weight * wave), factor * np.sum(weight * wkb)


one_volt = 1.0 / HARTREE
s_zero, s_one, g_wkb, j_wkb, g_wave, j_wave = {}, {}, {}, {}, {}, {}
for name, (mass, barrier, thickness, eps) in films.items():
    s_zero[name] = exponent(mass, barrier, thickness, 0)
    s_one[name] = exponent(mass, barrier, thickness, one_volt)
    direct = quad(lambda z: 2 * np.sqrt(
        2 * mass * (barrier - one_volt * z / thickness)), 0, thickness)[0]
    assert abs(direct / s_one[name] - 1) < 1e-8

    # The next term of the expansion is about S0*(V/phi)^2/24.
    small = 0.05 / HARTREE
    direct = quad(lambda z: 2 * np.sqrt(
        2 * mass * (barrier - small * z / thickness)), 0, thickness)[0]
    linear = s_zero[name] * (1 - small / (4 * barrier))
    assert abs(direct - linear) < s_zero[name] * (small / barrier)**2 / 20

    g_wkb[name] = conductance(mass, barrier, thickness)
    j_wkb[name] = current(mass, barrier, thickness, one_volt)
    g_wave[name], g_sum = state_sum(mass, barrier, thickness, 0)
    j_wave[name], j_sum = state_sum(mass, barrier, thickness, one_volt)
    # Finite slices and the finite electrode band limit the agreement.
    assert abs(g_sum / g_wkb[name] - 1) < 1e-3
    assert abs(j_sum / j_wkb[name] - 1) < 1e-3
    # Interface matching changes the absolute value by order one.
    assert 1 < g_wave[name] / g_wkb[name] < 5
    assert 1 < j_wave[name] / j_wkb[name] < 5

ratio_zero = g_wkb["SiO2"] / g_wkb["HfO2"]
ratio_one = j_wkb["SiO2"] / j_wkb["HfO2"]
wave_zero = g_wave["SiO2"] / g_wave["HfO2"]
wave_one = j_wave["SiO2"] / j_wave["HfO2"]
# Leading WKB omits matching factors, which need not cancel fully.
assert abs(np.log(wave_zero / ratio_zero)) < 0.3
assert abs(np.log(wave_one / ratio_one)) < 0.3
assert wave_zero > wave_one > 1

m_si, phi_si, d_si, _ = films["SiO2"]
m_hf, phi_hf, d_hf, _ = films["HfO2"]
equal_exponent = d_si * np.sqrt(m_si * phi_si / (m_hf * phi_hf))
equal_conductance = brentq(
    lambda d: np.log(conductance(m_hf, phi_hf, d) / g_wkb["SiO2"]),
    d_si, d_hf)
zero = np.array([0.0])
target = transmissions(m_si, phi_si, d_si, 0, zero, zero)[0][0]
wave_equal = brentq(lambda d: np.log(transmissions(
    m_hf, phi_hf, d, 0, zero, zero)[0][0] / target), d_si, d_hf)
# A matching-factor mismatch shifts the crossing by a fraction of 1 A.
assert abs(wave_equal - equal_exponent) * BOHR < 0.5
wave_crossing = brentq(lambda d: np.log(
    state_sum(m_hf, phi_hf, d, 0)[0] / g_wave["SiO2"]), d_si, d_hf)
assert abs(wave_crossing - equal_conductance) * BOHR < 0.6
same_thickness = conductance(m_hf, phi_hf, d_si) / g_wkb["SiO2"]
wave_same = state_sum(m_hf, phi_hf, d_si, 0)[0] / g_wave["SiO2"]
assert same_thickness > 1 and wave_same > 1

print("Electrode band depth for wave test:",
      f"{ELECTRODE_DEPTH * HARTREE:.1f} eV")
for name, (mass, barrier, thickness, eps) in films.items():
    charge = eps * one_volt / (4 * np.pi * thickness) / AREA
    kappa = np.sqrt(2 * mass * barrier) / BOHR
    print(f"{name} thickness: {thickness * BOHR:.1f} angstrom")
    print(f"{name} barrier: {barrier * HARTREE:.2f} eV")
    print(f"{name} mass: {mass:.2f} electron masses")
    print(f"{name} relative permittivity: {eps:.2f} (no unit)")
    print(f"{name} charge at 1 V: {charge:.5f} e/angstrom^2")
    print(f"{name} decay constant: {kappa:.4f} 1/angstrom")
    print(f"{name} exponent at 0 V: {s_zero[name]:.3f} (no unit)")
    print(f"{name} exponent at 1 V: {s_one[name]:.3f} (no unit)")
    print(f"{name} initial exponent loss S0/(4 phi):",
          f"{s_zero[name] / (4 * barrier * HARTREE):.3f} 1/eV")
    print(f"{name} WKB transmission at 0 V:",
          f"{np.exp(-s_zero[name]):.3e} (no unit)")
    print(f"{name} WKB conductance:",
          f"{g_wkb[name] * CONDUCTANCE_UNIT:.3e} S/angstrom^2")
    j_value = j_wkb[name] * CURRENT_UNIT
    print(f"{name} WKB current at 1 V: {j_value:.3e} A/angstrom^2",
          f"= {j_value * 1e16:.3e} A/cm^2")
    print(f"{name} wave/WKB conductance:",
          f"{g_wave[name] / g_wkb[name]:.3f} (no unit)")
    print(f"{name} wave/WKB current at 1 V:",
          f"{j_wave[name] / j_wkb[name]:.3f} (no unit)")

delta = s_zero["HfO2"] - s_zero["SiO2"]
print(f"Exponent difference at 0 V: {delta:.3f} (no unit)")
print(f"Transmission ratio SiO2/HfO2 at 0 V: {np.exp(delta):.3e} (no unit)")
print("Conductance prefactor ratio SiO2/HfO2:",
      f"{ratio_zero / np.exp(delta):.3f} (no unit)")
print(f"WKB conductance ratio SiO2/HfO2: {ratio_zero:.3e} (no unit)")
for volts in (0.25, 0.5, 1.0):
    values = [current(*films[name][:3], volts / HARTREE) for name in films]
    print(f"WKB current ratio SiO2/HfO2 at {volts:.2f} V:",
          f"{values[0] / values[1]:.3e} (no unit)")
print(f"Wave conductance ratio SiO2/HfO2: {wave_zero:.3e} (no unit)")
print(f"Wave current ratio SiO2/HfO2 at 1 V: {wave_one:.3e} (no unit)")
print("WKB advantage lost from 0 to 1 V, factor:",
      f"{ratio_zero / ratio_one:.1f} (no unit)")
print("HfO2 thickness for equal exponent:",
      f"{equal_exponent * BOHR:.2f} angstrom")
print("HfO2 thickness for equal transmission, wave:",
      f"{wave_equal * BOHR:.2f} angstrom")
print("HfO2 thickness for equal conductance, WKB:",
      f"{equal_conductance * BOHR:.2f} angstrom")
print("HfO2 thickness for equal conductance, wave:",
      f"{wave_crossing * BOHR:.2f} angstrom")
print("Conductance HfO2/SiO2, both 10 angstrom, WKB:",
      f"{same_thickness:.1f} (no unit)")
print("Conductance HfO2/SiO2, both 10 angstrom, wave:",
      f"{wave_same:.1f} (no unit)")
print("success")
```

Printed output:

```
Electrode band depth for wave test: 5.0 eV
SiO2 thickness: 10.0 angstrom
SiO2 barrier: 3.10 eV
SiO2 mass: 0.42 electron masses
SiO2 relative permittivity: 3.90 (no unit)
SiO2 charge at 1 V: 0.00216 e/angstrom^2
SiO2 decay constant: 0.5846 1/angstrom
SiO2 exponent at 0 V: 11.692 (no unit)
SiO2 exponent at 1 V: 10.691 (no unit)
SiO2 initial exponent loss S0/(4 phi): 0.943 1/eV
SiO2 WKB transmission at 0 V: 8.364e-06 (no unit)
SiO2 WKB conductance: 3.272e-12 S/angstrom^2
SiO2 WKB current at 1 V: 3.787e-12 A/angstrom^2 = 3.787e+04 A/cm^2
SiO2 wave/WKB conductance: 3.618 (no unit)
SiO2 wave/WKB current at 1 V: 3.632 (no unit)
HfO2 thickness: 51.0 angstrom
HfO2 barrier: 1.40 eV
HfO2 mass: 0.17 electron masses
HfO2 relative permittivity: 19.89 (no unit)
HfO2 charge at 1 V: 0.00216 e/angstrom^2
HfO2 decay constant: 0.2499 1/angstrom
HfO2 exponent at 0 V: 25.493 (no unit)
HfO2 exponent at 1 V: 20.160 (no unit)
HfO2 initial exponent loss S0/(4 phi): 4.552 1/eV
HfO2 WKB transmission at 0 V: 8.480e-12 (no unit)
HfO2 WKB conductance: 2.663e-19 S/angstrom^2
HfO2 WKB current at 1 V: 4.029e-18 A/angstrom^2 = 4.029e-02 A/cm^2
HfO2 wave/WKB conductance: 3.676 (no unit)
HfO2 wave/WKB current at 1 V: 3.672 (no unit)
Exponent difference at 0 V: 13.802 (no unit)
Transmission ratio SiO2/HfO2 at 0 V: 9.863e+05 (no unit)
Conductance prefactor ratio SiO2/HfO2: 12.460 (no unit)
WKB conductance ratio SiO2/HfO2: 1.229e+07 (no unit)
WKB current ratio SiO2/HfO2 at 0.25 V: 1.006e+07 (no unit)
WKB current ratio SiO2/HfO2 at 0.50 V: 5.811e+06 (no unit)
WKB current ratio SiO2/HfO2 at 1.00 V: 9.399e+05 (no unit)
Wave conductance ratio SiO2/HfO2: 1.210e+07 (no unit)
Wave current ratio SiO2/HfO2 at 1 V: 9.297e+05 (no unit)
WKB advantage lost from 0 to 1 V, factor: 13.1 (no unit)
HfO2 thickness for equal exponent: 23.39 angstrom
HfO2 thickness for equal transmission, wave: 23.34 angstrom
HfO2 thickness for equal conductance, WKB: 20.30 angstrom
HfO2 thickness for equal conductance, wave: 20.25 angstrom
Conductance HfO2/SiO2, both 10 angstrom, WKB: 381.3 (no unit)
Conductance HfO2/SiO2, both 10 angstrom, wave: 339.0 (no unit)
success
```
